# Cone angle of PH3 and the metal-phosphorus distance

**Question**

The cone angle measures how much room a phosphine ligand takes up around a metal atom. Take a circular cone with its apex at the metal nucleus, just wide enough to enclose the spheres that represent the substituents on phosphorus. The cone angle $\Theta$ is the full angle at the apex of the narrowest such cone. The phosphorus atom is bonded to the metal, and by convention its own sphere is not counted.

The ligand here is PH3, with threefold symmetry about the metal-phosphorus axis. The data are:

- P-H distance $r = 1.42$ Å
- metal-P-H angle $\tau = 123^\circ$, measured at phosphorus
- radius of each hydrogen sphere $R = 1.20$ Å
- metal-phosphorus distance $d$, which is 2.28 Å or 2.48 Å

The values of $r$, $\tau$ and $R$ are held fixed when $d$ changes, except where part (e) says otherwise.

**(a)** Find the half-angle of the narrowest enclosing cone whose axis is the metal-phosphorus line, in terms of $d$, $r$, $\tau$ and $R$. State the conditions on the geometry.

**(b)** Show that no cone with a tilted axis is narrower.

**(c)** Show that lengthening the metal-phosphorus distance from 2.28 to 2.48 Å reduces the cone angle from 86° to 81°.

**(d)** Derive $d\Theta/dd$ and show that it is negative for this ligand at every $d>0$. Use it to estimate the reduction in (c). Find the behaviour at large $d$, and explain why the cone angle falls by a smaller fraction than the one by which $d$ grows.

**(e)** Discuss how far the result depends on the radius, on the ligand geometry and on leaving out the phosphorus sphere.

**Model answer to (a)**

Put the metal at the origin and phosphorus at distance $d$ along the $z$ axis. At phosphorus, the direction towards the metal is $-\hat{\mathbf z}$. The P-H bond makes the angle $\tau$ with this direction, so its component along $+\hat{\mathbf z}$ is $-r\cos\tau$ and its component perpendicular to the axis is $r\sin\tau$. A hydrogen nucleus therefore has the coordinates

$$z = d - r\cos\tau, \qquad h = r\sin\tau,$$

where $h$ is its distance from the axis. Since $\tau$ is obtuse, $\cos\tau$ is negative and $z>d$: the hydrogens lie on the far side of phosphorus as seen from the metal.

The metal-hydrogen distance $D$ and the angle $\alpha$ between the axis and the direction to the nucleus follow from the right triangle with sides $z$ and $h$:

$$D=\sqrt{z^2+h^2}, \qquad \tan\alpha=\frac{h}{z}.$$

The sphere extends beyond its centre. Consider a ray from the metal that makes an acute angle $\varepsilon$ with the line to the nucleus. Its shortest distance from the nucleus is $D\sin\varepsilon$, so it meets the sphere if $D\sin\varepsilon\le R$. The limiting ray is tangent to the sphere and has $\varepsilon=\beta$, where

$$\sin\beta=\frac{R}{D}.$$

The sine appears, and not the tangent, because the radius drawn to the point of contact is perpendicular to the ray. This makes $D$ the hypotenuse of the triangle.

A ray at angle $\varepsilon$ from the line to the nucleus is at most $\alpha+\varepsilon$ away from the axis. This largest value occurs when the ray lies in the plane of the axis and the nucleus, on the side away from the axis. The outermost ray that touches the sphere thus makes the angle $\alpha+\beta$ with the axis. By symmetry the other two hydrogens give the same angle, so the half-angle is $\alpha+\beta$, and the full angle is

$$\Theta=2\left[\arctan\frac{h}{z}+\arcsin\frac{R}{D}\right].$$

Two conditions have been used. The metal must lie outside the hydrogen spheres, $D>R$, since otherwise no tangent exists. The hydrogens must lie on the phosphorus side of the metal, $z>0$, so that $\alpha<90^\circ$.

Both conditions hold for this ligand at any $d>0$. The first coordinate equation gives $z>d>0$. Expanding $D^2$ gives

$$D^2=(d-r\cos\tau)^2+r^2\sin^2\tau=d^2-2dr\cos\tau+r^2.$$

With $\cos\tau<0$ the first two terms are positive, so $D>r=1.42$ Å, which exceeds $R=1.20$ Å.

**Model answer to (b)**

Let $\mathbf n_1,\mathbf n_2,\mathbf n_3$ be unit vectors from the metal towards the three hydrogen nuclei. Each has the component $\cos\alpha$ along the axis. Their perpendicular components have equal length and point 120° apart, so they add to zero. Hence

$$\mathbf n_1+\mathbf n_2+\mathbf n_3=3\cos\alpha\,\hat{\mathbf z}.$$

Let the unit vector $\mathbf u$ be the axis of a trial cone. The cosine of the angle between $\mathbf u$ and hydrogen $i$ is $\mathbf u\cdot\mathbf n_i$, and the mean of the three cosines is

$$\frac13\sum_{i=1}^3\mathbf u\cdot\mathbf n_i=u_z\cos\alpha .$$

For a tilted axis $u_z<1$. Since $\cos\alpha>0$, the mean is then smaller than $\cos\alpha$. At least one of three numbers is no larger than their mean, so at least one hydrogen has a cosine below $\cos\alpha$. Its angle $\gamma$ from $\mathbf u$ is larger than $\alpha$.

To enclose the sphere of that hydrogen, the trial cone needs a half-angle of at least $\gamma+\beta$, which is larger than $\alpha+\beta$. If $\gamma+\beta$ exceeds 180°, the sphere covers the direction opposite to $\mathbf u$ and the trial cone must fill all space. That is no improvement either, because $\alpha$ and $\beta$ are both below 90°. The metal-phosphorus line is therefore the best axis, and the angle found in (a) is the cone angle. The argument relies on the three substituents being equal and symmetrically placed.

**Model answer to (c)**

The distance of hydrogen from the axis does not depend on $d$:

$$h=1.42\,\sin123^\circ=1.1909\ \text{Å}.$$

For $d=2.28$ Å,

$$z=2.28-1.42\cos123^\circ=3.0534\ \text{Å},$$

$$D=\sqrt{3.0534^2+1.1909^2}=3.2774\ \text{Å},$$

$$\alpha=\arctan\frac{1.1909}{3.0534}=21.31^\circ,\qquad \beta=\arcsin\frac{1.20}{3.2774}=21.48^\circ.$$

The half-angle is 42.79°, and the cone angle is $\Theta=85.57^\circ$. Unrounded values are carried through, so a last digit may differ by one from a sum or product of the rounded numbers shown.

For $d=2.48$ Å, the axial coordinate grows by the same 0.20 Å as $d$:

$$z=3.2534\ \text{Å},\qquad D=\sqrt{3.2534^2+1.1909^2}=3.4645\ \text{Å},$$

$$\alpha=\arctan\frac{1.1909}{3.2534}=20.11^\circ,\qquad \beta=\arcsin\frac{1.20}{3.4645}=20.27^\circ.$$

The half-angle is 40.37°, and $\Theta=80.74^\circ$.

To the nearest degree, the cone angle falls from 86° to 81°, as required. The unrounded reduction is 4.83°. The decimals serve to follow the arithmetic; part (e) shows that the model does not justify them as a description of a real ligand.

The two angles $\alpha$ and $\beta$ are almost equal at both distances. The reason is that $\sin\alpha=h/D$ and $\sin\beta=R/D$, while $h=1.19$ Å happens to be close to $R=1.20$ Å. The reduction is accordingly shared almost equally: the change in $2\alpha$ contributes 2.40° and the change in $2\beta$ contributes 2.42°. The nuclei move closer to the axis in angle, and the spheres look smaller from the metal.

**Model answer to (d)**

Because $z=d-r\cos\tau$ with $r$ and $\tau$ fixed, $dz/dd=1$, and $h$ is constant. The first angle gives

$$\frac{d\alpha}{dd}=\frac{1}{1+h^2/z^2}\left(-\frac{h}{z^2}\right)=-\frac{h}{z^2+h^2}=-\frac{h}{D^2}.$$

For the second angle, differentiate $\sin\beta=R/D$, using $dD/dd=z/D$:

$$\cos\beta\,\frac{d\beta}{dd}=-\frac{R}{D^2}\,\frac{z}{D}.$$

Since $\beta$ is acute, $\cos\beta=\sqrt{1-R^2/D^2}=\sqrt{D^2-R^2}/D$. Division by this cosine gives

$$\frac{d\beta}{dd}=-\frac{Rz}{D^2\sqrt{D^2-R^2}}.$$

Adding the two and doubling,

$$\frac{d\Theta}{dd}=-\frac{2}{D^2}\left[h+\frac{Rz}{\sqrt{D^2-R^2}}\right].$$

This is in radians per unit length; multiplication by $180/\pi$ converts it to degrees per unit length. Part (a) showed that $z>0$ and $D>R$ at every $d>0$. Both terms in the bracket are then positive, and the cone angle falls steadily as the bond lengthens.

The slope is $-25.52$ degrees per Å at 2.28 Å and $-22.84$ degrees per Å at 2.48 Å. A good single estimate uses the midpoint $d_m=2.38$ Å. With $\delta=0.10$ Å, the Taylor series about $d_m$ gives

$$\Theta(d_m-\delta)-\Theta(d_m+\delta)=-2\delta\,\Theta'(d_m)-\frac{\delta^3}{3}\Theta'''(d_m)-\dots,$$

because the even terms cancel in the difference. The error thus begins at third order in $\delta$. The slope at the midpoint is $-24.13$ degrees per Å, so the estimated reduction is

$$24.13\times0.20=4.83^\circ,$$

which agrees with (c) to the digits shown. Between these two distances, 0.1 Å of extra bond length thus costs about 2.4° of cone angle on average. The loss is larger at shorter distances and smaller at longer ones.

When $d$ is much larger than $r$ and $R$, the ratios $z/d$ and $D/d$ approach 1, and both angles become small. Replacing the arctangent and the arcsine by their arguments gives, to leading order,

$$\Theta\simeq\frac{2(h+R)}{d}\quad\text{(radians)}.$$

The ligand then looks like a disc of radius $h+R$ seen from afar, and a given small fractional increase in $d$ produces an equal fractional decrease in $\Theta$.

At bonding distances the response is weaker. The distance $d$ grows by $0.20/2.28=8.8\%$, whereas $\Theta$ falls by $4.83/85.57=5.6\%$. Part of the gap arises only because the step is finite: even a quantity proportional to $1/d$ would fall by $1-2.28/2.48=8.1\%$, not 8.8%. The rest has two causes. First, the hydrogens lie 0.77 Å beyond phosphorus, so the distance that matters is $z$. The ratio $h/z$ falls by

$$1-\frac{3.0534}{3.2534}=6.1\%.$$

Secondly, the angles are not small. If $h$ were equal to $R$, the two angles would be equal and the cone angle would be $\Theta=4\arctan(h/z)$, which is nearly the case here. The arctangent of a positive argument rises less than in proportion to the argument, so its fractional change is smaller than that of $h/z$. This brings the reduction down from 6.1% to 5.6%.

**Model answer to (e)**

*Radius and bond length.* An atom has no sharp surface, so $R$ is a convention. With $R=1.10$ Å in place of 1.20 Å, the cone angles become 81.84° and 77.23°. They are 3.7° and 3.5° smaller than before, yet the reduction is still 4.6°. At the shorter distance, this change of radius alters the cone angle by about three quarters as much as the bond lengthening does. The P-H distance matters less: changing it by 0.02 Å either way shifts each cone angle by about 0.2° and leaves the reduction at 4.8° to 4.9°.

*Ligand geometry.* The angle $\tau$ has more influence. For $\tau=121^\circ$ the cone angles are 87.38° and 82.42°; for $\tau=125^\circ$ they are 83.77° and 79.07°. A smaller $\tau$ bends the hydrogens back towards the metal and away from the axis, which widens the cone. For $\tau$ between 121° and 125°, the reduction remains between 4.7° and 5.0° as long as $\tau$ is the same at both distances.

A real ligand may change its shape when the bond lengthens. Solving $\Theta(2.48\ \text{Å},\tau)=85.57^\circ$ numerically for $\tau$ gives $117.3^\circ$. The metal-P-H angle would have to close by 5.7° to cancel the whole reduction. A change of one or two degrees would alter its size noticeably but not its sign.

*Comparison with real complexes.* The distance of 2.28 Å is close to the sum of the covalent radii of nickel and phosphorus, about 2.3 Å, and 2.48 Å is close to the corresponding sum for rhodium or palladium. Such sums are only a rough guide, and the actual bond length depends on the complex. The H-P-H angle implied by the data follows from the scalar product of two P-H bond vectors:

$$\cos(\text{H-P-H})=\sin^2\tau\cos120^\circ+\cos^2\tau=1-\tfrac32\sin^2\tau,$$

which gives 93.2°. This is close to the angle in free phosphine, roughly 93°. Binding to a metal tends to open the H-P-H angle by some degrees. By the last equation this means a smaller $\tau$, and hence a somewhat wider cone than the one calculated. The assumption that the ligand keeps its free shape is therefore open to doubt. An error in it costs about 0.9° of cone angle for each degree of $\tau$ at the shorter distance.

*The phosphorus sphere.* Suppose phosphorus were given a sphere of radius 1.80 Å, a rough van der Waals value. Centred on the axis, it would need a cone of full angle

$$2\arcsin\frac{1.80}{2.28}=104.3^\circ$$

at the shorter distance and 93.1° at the longer one. Both exceed the cone set by the hydrogens. For a ligand as small as PH3 the cone angle thus depends on the convention that the donor atom is not counted. The convention is reasonable, because a van der Waals radius describes contact between atoms that are not bonded to each other, but it means that $\Theta$ measures the spread of the substituents and not the full bulk of the ligand.

It follows that a cone angle should be quoted together with the metal-phosphorus distance and the radii used. If two ligands are measured on different metals, their angles should be recalculated for one common distance before they are compared. Otherwise a difference of 5° may reflect the bond length alone. For the opposite question, how crowded a particular complex is, the actual distance is the proper one to use.
